# Static hyperpolarizabilities from sums over states, and their cancellation for an oscillator: a program that tests the result

```python
"""
Static hyperpolarizabilities from sums over states.

Energy in a static field F, with H = H0 - mu F:
    E(F) = E0 - mu00 F - alpha F^2/2 - beta F^3/6 - gamma F^4/24
Result under test (D_n = E_n - E0, sums over excited states,
fl = mu - mu00 is the fluctuation dipole):
    alpha = 2 sum |mu_0n|^2 / D_n
    beta  = 6 sum mu_0n fl_nm mu_m0 / (D_n D_m)
    gamma = chain - norm
    chain = 24 sum mu_0n fl_nm fl_mk mu_k0 / (D_n D_m D_k)
    norm  = 24 (sum |mu_0n|^2 / D_n) (sum |mu_0m|^2 / D_m^2)
For an electron in a harmonic well chain = norm = 6 e^4/(hbar m^2 w^5).
Gaussian units throughout: erg, cm, g, statcoulomb, statvolt/cm.
"""
import numpy as np
from scipy import constants as const

hbar = const.hbar * 1e7              # erg s
mass = const.m_e * 1e3               # g
charge = const.e * const.c * 10.0    # statcoulomb, positive
erg_per_ev = const.e * 1e7


def response_sums(energies, dipole):
    """Return alpha, beta, gamma chain term, gamma norm term."""
    gaps = energies[1:] - energies[0]
    coupling = dipole[1:, 0]
    fluctuation = dipole[1:, 1:] - dipole[0, 0] * np.eye(len(gaps))
    amplitude = coupling / gaps      # first-order state per unit field
    driven = fluctuation @ amplitude
    alpha = 2 * np.vdot(coupling, amplitude).real
    beta = 6 * np.vdot(amplitude, driven).real
    chain = 24 * np.vdot(driven, driven / gaps).real
    norm = 12 * alpha * np.vdot(amplitude, amplitude).real
    return alpha, beta, chain, norm


def field_derivatives(ground_energy, span):
    """Return mu00, alpha, beta, gamma from energies at finite fields."""
    nodes = np.cos(np.pi * (np.arange(13) + 0.5) / 13)
    origin = ground_energy(0.0)
    values = [ground_energy(span * t) - origin for t in nodes]
    series = np.polynomial.polynomial.polyfit(nodes, values, 12)
    series = series / span ** np.arange(13)
    return -series[1], -2 * series[2], -6 * series[3], -24 * series[4]


def grid_states(omega, cubic=0.0, quartic=0.0, field=0.0):
    """Eigenvalues and dipole matrix of the well on a sinc grid.

    cubic and quartic are in units of hbar w/l^3 and hbar w/l^4,
    where l = sqrt(hbar/(m w)).
    """
    length = np.sqrt(hbar / (mass * omega))
    index = np.arange(-45, 46)
    step = 0.2 * length
    x = index * step
    diff = index[:, None] - index[None, :]
    shape = np.where(diff == 0, np.pi**2 / 6,
                     (-1.0) ** diff / np.maximum(diff**2, 1))
    kinetic = hbar**2 / (mass * step**2) * shape
    potential = (0.5 * mass * omega**2 * x**2
                 + cubic * hbar * omega * (x / length) ** 3
                 + quartic * hbar * omega * (x / length) ** 4
                 + charge * field * x)
    energies, vectors = np.linalg.eigh(kinetic + np.diag(potential))
    dipole = -charge * vectors.T @ (x[:, None] * vectors)
    return energies, dipole


# General formulas against exact eigenvalues of random Hermitian models
rng = np.random.default_rng(7)
levels = np.array([0.0, 1.0, 1.7, 2.3, 3.1, 4.2])
worst_random = 0.0
for trial in range(5):
    raw = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    random_dipole = raw + raw.conj().T
    random_dipole /= np.linalg.norm(random_dipole, 2)

    def random_ground(field):
        return np.linalg.eigvalsh(np.diag(levels) - field * random_dipole)[0]

    exact = field_derivatives(random_ground, 0.08)
    a, b, c, n = response_sums(levels, random_dipole)
    sums = (random_dipole[0, 0].real, a, b, c - n)
    for from_field, from_sum in zip(exact, sums):
        error = abs(from_field - from_sum) / (1 + abs(from_sum))
        worst_random = max(worst_random, error)
assert worst_random < 1e-5

# Harmonic well: each gamma term, their cancellation, and truncation
for quantum_ev in (1.0, 4.0):        # the last value is kept below
    omega = quantum_ev * erg_per_ev / hbar
    energies, dipole = grid_states(omega)
    alpha_h, beta_h, chain_h, norm_h = response_sums(energies, dipole)
    gamma_formula = 6 * charge**4 / (hbar * mass**2 * omega**5)
    alpha_formula = charge**2 / (mass * omega**2)
    assert abs(alpha_h / alpha_formula - 1) < 1e-9
    assert abs(chain_h / gamma_formula - 1) < 1e-9
    assert abs(norm_h / gamma_formula - 1) < 1e-9
    assert abs(chain_h - norm_h) < 1e-9 * gamma_formula

quantum = hbar * omega
length = np.sqrt(hbar / (mass * omega))
beta_unit = charge**3 * length**3 / quantum**2
gamma_unit = charge**4 * length**4 / quantum**3
assert abs(beta_h) < 1e-9 * beta_unit
x01_squared = (dipole[0, 1] / charge) ** 2
x12_squared = (dipole[1, 2] / charge) ** 2
assert abs(x01_squared / (hbar / (2 * mass * omega)) - 1) < 1e-9
assert abs(x12_squared / x01_squared - 2) < 1e-9
truncated = []
for count in (2, 3):
    part = response_sums(energies[:count], dipole[:count, :count])
    truncated.append(part[2] - part[3])
assert abs(truncated[0] / gamma_formula + 1) < 1e-9
assert abs(truncated[1]) < 1e-9 * gamma_formula

# Harmonic well in a field that moves its centre by two lengths
strong_field = 2 * length * mass * omega**2 / charge
strong_shift = grid_states(omega, field=strong_field)[0][0] - energies[0]
quadratic_shift = -charge**2 * strong_field**2 / (2 * mass * omega**2)
assert abs(strong_shift / quadratic_shift - 1) < 1e-9

# Anharmonic well: grid sums against finite fields in a ladder basis
cubic, quartic = 0.03, 0.01
energies_a, dipole_a = grid_states(omega, cubic, quartic)
alpha_a, beta_a, chain_a, norm_a = response_sums(energies_a, dipole_a)
gamma_a = chain_a - norm_a
size = 44
off_diagonal = np.sqrt(np.arange(1, size + 4) / 2)
position = np.diag(off_diagonal, 1) + np.diag(off_diagonal, -1)
cube = np.linalg.matrix_power(position, 3)[:size, :size]
fourth = np.linalg.matrix_power(position, 4)[:size, :size]
ladder = np.diag(np.arange(size) + 0.5) + cubic * cube + quartic * fourth


def ladder_ground(reduced_field):
    matrix = ladder + reduced_field * position[:size, :size]
    return np.linalg.eigvalsh(matrix)[0]


reduced = field_derivatives(ladder_ground, 0.4)
dipole_f = reduced[0] * charge * length
alpha_f = reduced[1] * charge**2 * length**2 / quantum
beta_f = reduced[2] * beta_unit
gamma_f = reduced[3] * gamma_unit
assert abs(dipole_f / dipole_a[0, 0] - 1) < 1e-6
assert abs(alpha_f / alpha_a - 1) < 1e-6
assert abs(beta_f / beta_a - 1) < 1e-5
assert abs(gamma_f / gamma_a - 1) < 1e-5

# Error made when the bare dipole replaces the fluctuation dipole
first_order = dipole_a[1:, 0] / (energies_a[1:] - energies_a[0])
beta_bare = 6 * first_order @ dipole_a[1:, 1:] @ first_order
bare_excess = 6 * dipole_a[0, 0] * first_order @ first_order
assert abs((beta_bare - beta_f) / bare_excess - 1) < 1e-5
assert abs(beta_bare / beta_f - 1) > 0.1

# Leading anharmonic formulas, reached as the anharmonicity goes to zero
stiffness = mass * omega**2


def leading_values(scale):
    kappa = scale * cubic * quantum / length**3
    lam = scale**2 * quartic * quantum / length**4
    beta = 6 * kappa * charge**3 / stiffness**3
    gamma = (24 * charge**4 / stiffness**4
             * (9 * kappa**2 / (2 * stiffness) - lam))
    return np.array([beta, gamma])


def ratio_to_leading(scale):
    states = grid_states(omega, scale * cubic, scale**2 * quartic)
    _, beta, chain, norm = response_sums(*states)
    return np.array([beta, chain - norm]) / leading_values(scale)


limit = (4 * ratio_to_leading(0.05) - ratio_to_leading(0.1)) / 3
assert np.all(np.abs(limit - 1) < 5e-4)
beta_lead, gamma_lead = leading_values(1.0)

# Level shift of the anharmonic well, order by order
field = 2.0e5
terms = np.array([-dipole_a[0, 0] * field, -alpha_a * field**2 / 2,
                  -beta_a * field**3 / 6, -gamma_a * field**4 / 24])
direct = (grid_states(omega, cubic, quartic, field)[0][0]
          - energies_a[0])
assert abs(direct - terms.sum()) < 0.3 * abs(terms[3])

# Atomic units of the hyperpolarizabilities, for the main results
bohr = hbar**2 / (mass * charge**2)
hartree = charge**2 / bohr
beta_au = charge**3 * bohr**3 / hartree**2
gamma_au = charge**4 * bohr**4 / hartree**3
mev = erg_per_ev * 1e-3

print(f"largest scaled error, random models: {worst_random:.1e}")
print("HARMONIC WELL")
print(f"hbar*omega = {quantum / erg_per_ev:.3f} eV")
print(f"hbar*omega = {quantum:.5e} erg")
print(f"omega = {omega:.5e} 1/s")
print(f"length l = {length:.5e} cm")
print(f"x01^2 = {x01_squared:.5e} cm^2")
print(f"x12^2 = {x12_squared:.5e} cm^2")
print(f"alpha = {alpha_h:.5e} cm^3")
print(f"gamma chain term = {chain_h:.5e} cm^7/statC^2")
print(f"gamma norm term  = {norm_h:.5e} cm^7/statC^2")
print(f"6e^4/(hbar m^2 w^5) = {gamma_formula:.5e} cm^7/statC^2")
print(f"|chain-norm|/norm = {abs(chain_h - norm_h) / norm_h:.1e}")
print(f"gamma, states 0-1 only = {truncated[0]:.5e} cm^7/statC^2")
print(f"|gamma|/norm, states 0-2 = {abs(truncated[1]) / norm_h:.1e}")
print(f"strong field = {strong_field:.5e} statV/cm")
print(f"shift, diagonalized = {strong_shift / erg_per_ev:.8f} eV")
print(f"shift, -alpha F^2/2 = {quadratic_shift / erg_per_ev:.8f} eV")
print("ANHARMONIC WELL")
print(f"kappa l^3/(hbar w) = {cubic:.3f}")
print(f"lambda l^4/(hbar w) = {quartic:.3f}")
print(f"kappa = {cubic * quantum / length**3:.5e} erg/cm^3")
print(f"lambda = {quartic * quantum / length**4:.5e} erg/cm^4")
print(f"mu00 = {dipole_a[0, 0]:.5e} statC cm")
print(f"alpha = {alpha_a:.5e} cm^3")
print(f"beta, sum over states = {beta_a:.5e} cm^5/statC")
print(f"beta, finite field    = {beta_f:.5e} cm^5/statC")
print(f"beta, bare dipoles    = {beta_bare:.5e} cm^5/statC")
print(f"beta, leading formula = {beta_lead:.5e} cm^5/statC")
print(f"beta = {beta_a / beta_au:.4f} atomic units")
print(f"gamma chain term = {chain_a:.5e} cm^7/statC^2")
print(f"gamma norm term  = {norm_a:.5e} cm^7/statC^2")
print(f"gamma, sum over states = {gamma_a:.5e} cm^7/statC^2")
print(f"gamma, finite field    = {gamma_f:.5e} cm^7/statC^2")
print(f"gamma, leading formula = {gamma_lead:.5e} cm^7/statC^2")
print(f"gamma = {gamma_a / gamma_au:.4f} atomic units")
print(f"gamma/norm term = {gamma_a / norm_a:.5f}")
print(f"weak-limit ratio, beta = {limit[0]:.6f}")
print(f"weak-limit ratio, gamma = {limit[1]:.6f}")
print("LEVEL SHIFT OF THE ANHARMONIC WELL")
print(f"field = {field:.3e} statV/cm")
for order, term in enumerate(terms, start=1):
    print(f"order {order} term = {term / mev:.5f} meV")
print(f"sum of four orders = {terms.sum() / mev:.5f} meV")
print(f"direct diagonalization = {direct / mev:.5f} meV")
print("all assertions hold")
```

Output:

```
largest scaled error, random models: 1.4e-09
HARMONIC WELL
hbar*omega = 4.000 eV
hbar*omega = 6.40871e-12 erg
omega = 6.07707e+15 1/s
length l = 1.38021e-08 cm
x01^2 = 9.52496e-17 cm^2
x12^2 = 1.90499e-16 cm^2
alpha = 6.85780e-24 cm^3
gamma chain term = 4.40302e-35 cm^7/statC^2
gamma norm term  = 4.40302e-35 cm^7/statC^2
6e^4/(hbar m^2 w^5) = 4.40302e-35 cm^7/statC^2
|chain-norm|/norm = 5.9e-15
gamma, states 0-1 only = -4.40302e-35 cm^7/statC^2
|gamma|/norm, states 0-2 = 3.3e-15
strong field = 1.93340e+06 statV/cm
shift, diagonalized = -8.00000000 eV
shift, -alpha F^2/2 = -8.00000000 eV
ANHARMONIC WELL
kappa l^3/(hbar w) = 0.030
lambda l^4/(hbar w) = 0.010
kappa = 7.31227e+10 erg/cm^3
lambda = 1.76597e+18 erg/cm^4
mu00 = 2.73173e-19 statC cm
alpha = 6.54557e-24 cm^3
beta, sum over states = 9.74378e-31 cm^5/statC
beta, finite field    = 9.74378e-31 cm^5/statC
beta, bare dipoles    = 1.79240e-30 cm^5/statC
beta, leading formula = 1.27692e-30 cm^5/statC
beta = 112.7854 atomic units
gamma chain term = 3.82552e-35 cm^7/statC^2
gamma norm term  = 3.92016e-35 cm^7/statC^2
gamma, sum over states = -9.46447e-37 cm^7/statC^2
gamma, finite field    = -9.46447e-37 cm^7/statC^2
gamma, leading formula = -1.04792e-36 cm^7/statC^2
gamma = -1879.1035 atomic units
gamma/norm term = -0.02414
weak-limit ratio, beta = 0.999999
weak-limit ratio, gamma = 1.000002
LEVEL SHIFT OF THE ANHARMONIC WELL
field = 2.000e+05 statV/cm
order 1 term = -34.10028 meV
order 2 term = -81.70849 meV
order 3 term = -0.81088 meV
order 4 term = 0.03938 meV
sum of four orders = -116.58027 meV
direct diagonalization = -116.57756 meV
all assertions hold
```
